# A failing check and its repair

Subject: Range separation.

```python
# Result under test (Hartree units). Fragments A=Na, B=Cl at distance R, charge q moved A->B,
# exact-exchange kernel [a + b erf(w r)]/r, alpha = a + b erf(w R):
#   E(q,R) = E_A(N_A-q) + E_B(N_B+q) - q^2/R - alpha q(1-q)/R
#   g(q,R) = dE/dq = eps_B(q) - eps_A(1-q) - [2q + alpha(1-2q)]/R
# Neutral atoms are the minimum at R=inf when Delta = eps_LUMO(B) - eps_HOMO(A) > 0.
# I: ionization energy of A, EA: electron affinity of B, C_A = I + eps_H, C_B = -eps_L - EA,
# g1 = g(1,inf), J: self-repulsion of the frontier orbital, K: its exact-exchange part.
import numpy as np
from scipy.linalg import eigh, expm, expm_frechet, block_diag
from scipy.optimize import brentq, minimize
from scipy.special import erf
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, ao2mo
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
NI = dft.numint.NumInt()
R = 60.0
PBE, PBE0, LC, LCS = (0.0, 0, 0.0), (0.25, 0, 0.0), (0.0, 1, 0.4), (0.0, 1, 0.02)  # (a,b,w)
NAME = {PBE: 'PBE', PBE0: 'PBE0', LC: 'LC(w=0.4)', LCS: 'LC(w=0.02)'}

class System:
    def __init__(s, atom, spin):
        s.mol = m = gto.M(atom=atom, basis='6-31+g*', spin=spin, unit='Bohr', verbose=0)
        s.n = m.nao
        s.S = m.intor('int1e_ovlp')
        s.h = m.intor('int1e_kin') + m.intor('int1e_nuc')
        s.grid = g = dft.gen_grid.Grids(m)
        g.atom_grid, g.prune, g.radii_adjust = (40, 86), None, None
        g.build()
        s.ao = np.ascontiguousarray(dft.numint.eval_ao(m, g.coords, deriv=1))
        eri = ao2mo.restore(1, m.intor('int2e', aosym='s8'), s.n)
        s.J = eri.reshape(s.n**2, -1)
        s.K = {0.0: eri.transpose(0, 2, 1, 3).reshape(s.n**2, -1)}
    def kmat(s, w):
        if w not in s.K:
            with s.mol.with_range_coulomb(w):
                eri = ao2mo.restore(1, s.mol.intor('int2e', aosym='s8'), s.n)
            s.K[w] = eri.transpose(0, 2, 1, 3).reshape(s.n**2, -1)
        return s.K[w]
    def energy_fock(s, dm, fun):
        a, b, w = fun
        n, ao, wt = s.n, s.ao, s.grid.weights
        tot = dm[0] + dm[1]
        vj = (s.J @ tot.ravel()).reshape(n, n)
        vk = (b if b else a) * (s.kmat(w) @ dm.reshape(2, -1).T).T.reshape(2, n, n)
        rho = np.empty((2, 4, wt.size))
        for sp in range(2):
            rho[sp] = np.einsum('gi,xgi->xg', ao[0] @ dm[sp], ao)
        rho[:, 1:] *= 2
        xc = 'HYB_GGA_XC_LC_WPBE' if b else f'{1-a:.10f}*GGA_X_PBE, GGA_C_PBE'
        exc, vxc = NI.eval_xc_eff(xc, rho, deriv=1, omega=(w if b else None), xctype='GGA')[:2]
        esl = np.dot(wt * (rho[0, 0] + rho[1, 0]), exc)
        F = np.empty((2, n, n))
        for sp in range(2):
            wv = vxc[sp] * wt
            wv[0] *= 0.5
            V = ao[0].T @ np.einsum('xg,xgi->gi', wv, ao)
            F[sp] = s.h + vj - vk[sp] + V + V.T
        E = s.mol.energy_nuc() + np.sum((s.h + 0.5 * vj) * tot) - 0.5 * np.sum(vk * dm) + esl
        return E, F, esl

class Atom(System):
    def __init__(s, symbol, occ, front):
        super().__init__(symbol + ' 0 0 0', 1)
        s.occ, s.front, s.cache, s.blocks = occ, front, {}, {}
        for i, lab in enumerate(s.mol.ao_labels(fmt=False)):   # reflection parities of each AO
            key = '' if '2' in lab[3] else lab[3]
            s.blocks.setdefault(key, []).append(i)
        d = scf.hf.init_guess_by_minao(s.mol)
        s.last = np.array([d / 2, d / 2])
    def fill(s, F, q):
        dm = np.zeros((2, s.n, s.n))
        for sp in range(2):
            for key, occ in s.occ(q)[sp].items():
                ix = np.ix_(s.blocks[key], s.blocks[key])
                e, c = eigh(F[sp][ix], s.S[ix])
                dm[sp][ix] = (c[:, :len(occ)] * np.array(occ)) @ c[:, :len(occ)].T
                if sp == 0 and key == s.front:
                    eps, f, v = e[len(occ) - 1], occ[-1], np.zeros(s.n)
                    v[s.blocks[key]] = c[:, len(occ) - 1]
        return dm, eps, f, v
    def run(s, fun, q):
        if (fun, q) in s.cache:
            return s.cache[(fun, q)]
        near = [k for k in s.cache if k[0] == fun]
        dm = s.cache[min(near, key=lambda k: abs(k[1] - q))]['dm'] if near else s.last
        dm = s.fill(s.energy_fock(dm, fun)[1], q)[0]
        errs, focks = [], []
        for it in range(80):
            E, F, _ = s.energy_fock(dm, fun)
            err = np.array([F[k] @ dm[k] @ s.S - s.S @ dm[k] @ F[k] for k in range(2)]).ravel()
            if abs(err).max() < 1e-6:
                break
            errs, focks = (errs + [err])[-8:], (focks + [F])[-8:]
            B = np.array(errs) @ np.array(errs).T
            d = np.sqrt(B.diagonal())
            c = np.linalg.pinv(B / np.outer(d, d), 1e-13) @ (1 / d) / d
            dm = s.fill(np.einsum('i,isjk->sjk', c / c.sum(), np.array(focks)), q)[0]
        assert abs(err).max() < 1e-6, 'atomic SCF not converged'
        dm, eps, f, v = s.fill(F, q)
        s.last = dm
        s.cache[(fun, q)] = dict(E=E, eps=eps, f=f, v=v, dm=dm)
        return s.cache[(fun, q)]

Na = Atom('Na', lambda q: ({'': [1, 1, 1 - q], 'x': [1], 'y': [1], 'z': [1]},
                           {'': [1, 1], 'x': [1], 'y': [1], 'z': [1]}), '')
Cl = Atom('Cl', lambda q: ({'': [1, 1, 1], 'x': [1, 1], 'y': [1, 1], 'z': [1, q]},
                           {'': [1, 1, 1], 'x': [1, 1], 'y': [1, 1], 'z': [1, 1]}), 'z')
dimer = System(f'Na 0 0 0; Cl 0 0 {R}', 0)
alpha = lambda fun, r: fun[0] + fun[1] * erf(fun[2] * r)
esum = lambda fun, q: Na.run(fun, q)['E'] + Cl.run(fun, q)['E']
def slope(fun, q, r=np.inf):
    g = Cl.run(fun, q)['eps'] - Na.run(fun, q)['eps']
    return g if np.isinf(r) else g - (2 * q + alpha(fun, r) * (1 - 2 * q)) / r

print(f'NaCl, UKS/6-31+G*, grid (40,86); dimer R = {R:.1f} bohr, 1/R = {1/R:.6f} Ha')
gap, delta, g1 = {}, {}, {}
for fun in (PBE, PBE0, LC, LCS):
    I = Na.run(fun, 1.0)['E'] - Na.run(fun, 0.0)['E']
    EA = Cl.run(fun, 0.0)['E'] - Cl.run(fun, 1.0)['E']
    eH, eL = Na.run(fun, 0.0)['eps'], Cl.run(fun, 0.0)['eps']
    gap[fun], delta[fun], g1[fun] = I - EA, eL - eH, slope(fun, 1.0)
    print(f'{NAME[fun]}: I={I:.4f} EA={EA:.4f} I-EA={I-EA:.4f} Ha')
    print(f'{NAME[fun]}: eps_H(Na)={eH:.4f} eps_L(Cl)={eL:.4f} Delta={eL-eH:.4f} Ha')
    print(f'{NAME[fun]}: C_A={I+eH:.4f} C_B={-eL-EA:.4f} C={I+eH-eL-EA:.4f} g1={g1[fun]:.4f} Ha')
assert min(gap.values()) > 0 and max(gap.values()) - min(gap.values()) < 0.03
assert delta[LC] > 1 / R and all(delta[f] < 0 < g1[f] for f in (PBE, PBE0, LCS))
for fun, xc in ((PBE0, 'PBE0'), (LC, 'HYB_GGA_XC_LC_WPBE'), (LCS, 'HYB_GGA_XC_LC_WPBE')):
    mf = dft.UKS(Cl.mol)
    mf.xc, mf.grids = xc, Cl.grid
    if fun == LCS:
        mf.omega = fun[2]
    assert abs(mf.energy_tot(dm=Cl.run(fun, 0.0)['dm']) - Cl.run(fun, 0.0)['E']) < 1e-6
assert abs(Cl.run(LCS, 0.0)['E'] - Cl.run(PBE, 0.0)['E']) < 0.2   # small w is near the GGA limit

qs = [0.0, 0.25, 0.5, 0.75, 1.0]
for q in qs:
    print(f'R=inf q={q:.2f}: E-E(0), g = PBE0 {esum(PBE0,q)-esum(PBE0,0.0):.4f}, {slope(PBE0,q):.4f};'
          f' LC(0.4) {esum(LC,q)-esum(LC,0.0):.4f}, {slope(LC,q):.4f} Ha')
assert all(slope(LC, q) > 0 for q in qs)
assert np.all(np.diff([esum(PBE0, q) for q in qs], 2) > 0)
for fun in (PBE0, LC):
    fd = (esum(fun, 0.51) - esum(fun, 0.49)) / 0.02
    print(f'Janak {NAME[fun]} q=0.5: finite diff {fd:.6f}, eps_B-eps_A {slope(fun,0.5):.6f} Ha')
    assert abs(fd - slope(fun, 0.5)) < 2e-5

h = 0.25
for at, nm in ((Na, 'Na 3s'), (Cl, 'Cl 3p')):
    v = at.run(PBE0, 0.5)['v']
    p = np.outer(v, v).ravel()
    J, J4, J02 = p @ at.J @ p, p @ at.kmat(0.4) @ p, p @ at.kmat(0.02) @ p
    r2 = v @ at.mol.intor('int1e_r2') @ v
    series = 2 * 0.02 / np.sqrt(np.pi) * (1 - 0.02**2 * 2 * r2 / 3)
    print(f'{nm} (PBE0,q=0.5): J={J:.4f} Ha, JLR/J={J4/J:.3f} (w=0.4), {J02/J:.3f} (w=0.02)')
    print(f'{nm}: <r^2>={r2:.3f} bohr^2, JLR(0.02)={J02:.6f}, series {series:.6f} Ha')
    assert abs(J02 - series) < 5e-6 and J02 / J < 0.25 < J4 / J < 1
    for fun in (PBE0, LC):
        r = at.run(fun, 0.5)
        P = np.outer(r['v'], r['v'])
        out = [at.energy_fock(r['dm'] + np.array([t * P, 0 * P]), fun) for t in (-h, 0, h)]
        kfr = (out[0][0] - 2 * out[1][0] + out[2][0]) / h**2
        ksl = (out[0][2] - 2 * out[1][2] + out[2][2]) / h**2
        JK = P.ravel() @ (at.J - (fun[1] or fun[0]) * at.kmat(fun[2])) @ P.ravel()
        krel = (at.run(fun, 0.25)['E'] - 2 * r['E'] + at.run(fun, 0.75)['E']) / h**2
        print(f'{nm} {NAME[fun]}: J-K={JK:.4f} k_sl={ksl:.4f} k_frozen={kfr:.4f} k_relaxed={krel:.4f} Ha')
        assert abs(kfr - ksl - JK) < 1e-7 and krel <= kfr + 1e-7

def shared_dm(fun, q):
    A, B = Na.run(fun, q), Cl.run(fun, q)
    core = [x['dm'][0] - x['f'] * np.outer(x['v'], x['v']) for x in (A, B)]
    phi = np.concatenate([np.sqrt(1 - q) * A['v'], np.sqrt(q) * B['v']])
    dm = np.array([block_diag(*core) + np.outer(phi, phi), block_diag(A['dm'][1], B['dm'][1])])
    assert max(abs(d @ dimer.S @ d - d).max() for d in dm) < 1e-6   # a true determinant
    return dm
for fun, q in ((PBE0, 0.25), (PBE0, 0.5), (LC, 0.25), (LC, 0.5), (LCS, 0.5)):
    direct = dimer.energy_fock(shared_dm(fun, q), fun)[0] - esum(fun, q)
    formula = -(q * q + alpha(fun, R) * q * (1 - q)) / R
    print(f'E_int {NAME[fun]} q={q:.2f} alpha={alpha(fun,R):.4f}: dimer {direct:.6f}, formula {formula:.6f} Ha')
    assert abs(direct - formula) < 3e-5

sw, su = eigh(dimer.S)
Sh, Si = (su * np.sqrt(sw)) @ su.T, (su / np.sqrt(sw)) @ su.T
def minimise(fun, dm, no=14):
    n = dimer.n
    for rnd in range(2):
        E0, F, _ = dimer.energy_fock(dm, fun)
        C, scale, keep = [], [], {}
        for sp in range(2):
            V = Si @ eigh(Sh @ dm[sp] @ Sh)[1][:, ::-1]
            eo, uo = eigh(V[:, :no].T @ F[sp] @ V[:, :no])
            ev, uv = eigh(V[:, no:].T @ F[sp] @ V[:, no:])
            C.append(np.hstack([V[:, :no] @ uo, V[:, no:] @ uv]))
            scale.append(1 / np.sqrt(abs(ev[:, None] - eo[None, :]) + 0.1))
        scale = np.array(scale)
        def rotate(y):
            x, X = y.reshape(scale.shape) * scale, np.zeros((2, n, n))
            X[:, no:, :no], X[:, :no, no:] = x, -x.transpose(0, 2, 1)
            Co = [C[k] @ expm(X[k])[:, :no] for k in range(2)]
            return X, Co, np.array([c @ c.T for c in Co])
        def objective(y):
            X, Co, d = rotate(y)
            E, Fk, _ = dimer.energy_fock(d, fun)
            grad = []
            for k in range(2):
                G = np.zeros((n, n))
                G[:, :no] = 2 * C[k].T @ Fk[k] @ Co[k]
                M = expm_frechet(X[k].T, G, compute_expm=False)
                grad.append(M[no:, :no] - M[:no, no:].T)
            return E - E0, (np.array(grad) * scale).ravel()
        res = minimize(objective, np.zeros(scale.size), jac=True, method='L-BFGS-B',
                       options=dict(maxfun=35, maxcor=30, ftol=1e-13, gtol=3e-5))
        dm = rotate(res.x)[2]
    assert abs(res.jac).max() < 2e-4
    q = np.einsum('sij,ji->i', dm, dimer.S)[Na.n:].sum() - 17
    cross = sum(np.sum((Sh @ d @ Sh)[:Na.n, Na.n:]**2) for d in dm)
    return q, cross
def root(fun, r):
    k = [i for i in range(4) if slope(fun, qs[i], r) < 0 <= slope(fun, qs[i + 1], r)][0]
    return brentq(lambda q: slope(fun, q, r), qs[k], qs[k + 1], xtol=2e-4)
q_inf, q_R = root(PBE0, np.inf), root(PBE0, R)
q_dim, cross = minimise(PBE0, shared_dm(PBE0, 0.5))
q_lc, _ = minimise(LC, shared_dm(LC, 0.5))
print(f'PBE0 q*: R=inf {q_inf:.3f} e; R={R:.0f} formula {q_R:.3f} e, dimer minimum {q_dim:.3f} e')
print(f'PBE0 dimer: Tr(g_AB g_BA)={cross:.4f}, q(1-q)={q_dim*(1-q_dim):.4f}')
print(f'LC(0.4) dimer minimum from q=0.5: q={abs(q_lc):.4f} e; g(0,R)={slope(LC,0.0,R):.4f} Ha')
assert abs(q_dim - q_R) < 2e-3 and q_R > q_inf > 0.05 and abs(q_lc) < 1e-3
assert abs(cross - q_dim * (1 - q_dim)) < 1e-4
drop = esum(PBE0, q_inf) - esum(PBE0, 0.0)
print(f'PBE0 spurious lowering at R=inf: {drop:.4f} Ha = {drop*EV:.2f} eV')
assert drop < 0

a_c = brentq(lambda a: slope((a, 0, 0.0), 0.0), 0.25, 0.95, xtol=1e-3)
w_c = brentq(lambda w: slope((0.0, 1, w), 0.0), 0.02, 0.4, xtol=1e-3)
print(f'Delta at a=0.95: {slope((0.95,0,0.0),0.0):.4f} Ha; threshold a_c = {a_c:.3f}')
print(f'threshold w_c = {w_c:.3f} 1/bohr, 1/w_c = {1/w_c:.2f} bohr')
assert 0.25 < a_c < 0.95 and 0.02 < w_c < 0.4
print(f'LC(0.4): 1/(I-EA)={1/gap[LC]:.1f}, 1/Delta={1/delta[LC]:.1f}, 1/g1={1/g1[LC]:.1f} bohr')
print(f'PBE0: 1/(I-EA)={1/gap[PBE0]:.1f}, (2-a)/g1={(2-PBE0[0])/g1[PBE0]:.1f} bohr')
print(f'Delta: PBE0 {delta[PBE0]*EV:.2f} eV, LC(0.4) {delta[LC]*EV:.2f} eV')
print('verified')
```

It fails:

```
NaCl, UKS/6-31+G*, grid (40,86); dimer R = 60.0 bohr, 1/R = 0.016667 Ha
PBE: I=0.1960 EA=0.1357 I-EA=0.0603 Ha
PBE: eps_H(Na)=-0.1128 eps_L(Cl)=-0.2880 Delta=-0.1752 Ha
PBE: C_A=0.0833 C_B=0.1523 C=0.2355 g1=0.2657 Ha
PBE0: I=0.1940 EA=0.1331 I-EA=0.0609 Ha
PBE0: eps_H(Na)=-0.1328 eps_L(Cl)=-0.2345 Delta=-0.1017 Ha
PBE0: C_A=0.0612 C_B=0.1014 C=0.1626 g1=0.1987 Ha
LC(w=0.4): I=0.1909 EA=0.1333 I-EA=0.0576 Ha
LC(w=0.4): eps_H(Na)=-0.1925 eps_L(Cl)=-0.1321 Delta=0.0604 Ha
LC(w=0.4): C_A=-0.0016 C_B=-0.0012 C=-0.0027 g1=0.0531 Ha
LC(w=0.02): I=0.1962 EA=0.1356 I-EA=0.0606 Ha
LC(w=0.02): eps_H(Na)=-0.1240 eps_L(Cl)=-0.2765 Delta=-0.1526 Ha
LC(w=0.02): C_A=0.0722 C_B=0.1410 C=0.2131 g1=0.2441 Ha
R=inf q=0.00: E-E(0), g = PBE0 0.0000, -0.1017; LC(0.4) 0.0000, 0.0604 Ha
R=inf q=0.25: E-E(0), g = PBE0 -0.0151, -0.0191; LC(0.4) 0.0149, 0.0592 Ha
R=inf q=0.50: E-E(0), g = PBE0 -0.0096, 0.0630; LC(0.4) 0.0296, 0.0580 Ha
R=inf q=0.75: E-E(0), g = PBE0 0.0162, 0.1424; LC(0.4) 0.0439, 0.0563 Ha
R=inf q=1.00: E-E(0), g = PBE0 0.0609, 0.1987; LC(0.4) 0.0576, 0.0531 Ha
Janak PBE0 q=0.5: finite diff 0.063005, eps_B-eps_A 0.063006 Ha
Janak LC(w=0.4) q=0.5: finite diff 0.057864, eps_B-eps_A 0.058031 Ha
Traceback (most recent call last):
  File "check.py", line 145, in <module>
    assert abs(fd - slope(fun, 0.5)) < 2e-5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The Janak test failed only for the long-range-corrected functional (by 1.7e-4 Ha, against 1e-6 Ha for PBE0), which points to the functional's implementation and not to the slope formula. I attribute it to the piecewise rescaling of the reduced gradient s in libxc's HYB_GGA_XC_LC_WPBE, which makes the energy density jump at s = 1, so grid points crossing that value between q = 0.49 and 0.51 shift the energy by a few 1e-6 Ha that no potential contains. The program now uses LC-ωPBE on the smooth Henderson–Janesko–Scuseria exchange hole (HYB_GGA_XC_LC_WPBE_WHS), and a new scan in s prints the energy–potential mismatch of both forms and asserts that the new one is smooth. No tolerance is changed and no test is removed; all LC numbers shift slightly because the short-range exchange model is different.

Diff:

```diff
@@ -6,4 +6,5 @@
 # I: ionization energy of A, EA: electron affinity of B, C_A = I + eps_H, C_B = -eps_L - EA,
 # g1 = g(1,inf), J: self-repulsion of the frontier orbital, K: its exact-exchange part.
+# LC is LC-wPBE with the Henderson-Janesko-Scuseria short-range exchange hole (smooth in s).
 import numpy as np
 from scipy.linalg import eigh, expm, expm_frechet, block_diag
@@ -16,6 +17,19 @@
 NI = dft.numint.NumInt()
 R = 60.0
+LCXC = 'HYB_GGA_XC_LC_WPBE_WHS'
 PBE, PBE0, LC, LCS = (0.0, 0, 0.0), (0.25, 0, 0.0), (0.0, 1, 0.4), (0.0, 1, 0.02)  # (a,b,w)
 NAME = {PBE: 'PBE', PBE0: 'PBE0', LC: 'LC(w=0.4)', LCS: 'LC(w=0.02)'}
+
+def smoothness(xc, dens=0.05):
+    # largest mismatch between steps of the energy density and the integrated potential,
+    # scanning the reduced gradient s at fixed spin densities
+    s = np.linspace(0.05, 10.0, 20001) + 1e-5
+    unit = 2 * (6 * np.pi**2)**(1 / 3) * dens**(4 / 3)
+    rho = np.zeros((2, 4, s.size))
+    rho[:, 0], rho[:, 3] = dens, s * unit
+    exc, vxc = NI.eval_xc_eff(xc, rho, deriv=1, omega=0.4, xctype='GGA')[:2]
+    de = unit * (vxc[0, 3] + vxc[1, 3])
+    miss = abs(np.diff(2 * dens * exc) - 0.5 * (de[1:] + de[:-1]) * np.diff(s))
+    return miss.max(), s[miss.argmax()]
 
 class System:
@@ -48,5 +62,5 @@
             rho[sp] = np.einsum('gi,xgi->xg', ao[0] @ dm[sp], ao)
         rho[:, 1:] *= 2
-        xc = 'HYB_GGA_XC_LC_WPBE' if b else f'{1-a:.10f}*GGA_X_PBE, GGA_C_PBE'
+        xc = LCXC if b else f'{1-a:.10f}*GGA_X_PBE, GGA_C_PBE'
         exc, vxc = NI.eval_xc_eff(xc, rho, deriv=1, omega=(w if b else None), xctype='GGA')[:2]
         esl = np.dot(wt * (rho[0, 0] + rho[1, 0]), exc)
@@ -115,4 +129,8 @@
 
 print(f'NaCl, UKS/6-31+G*, grid (40,86); dimer R = {R:.1f} bohr, 1/R = {1/R:.6f} Ha')
+for xc in ('HYB_GGA_XC_LC_WPBE', LCXC):
+    miss, where = smoothness(xc)
+    print(f'{xc}: energy-potential mismatch {miss:.1e} Ha/bohr^3 at s={where:.3f}')
+assert miss < 1e-9
 gap, delta, g1 = {}, {}, {}
 for fun in (PBE, PBE0, LC, LCS):
@@ -126,8 +144,8 @@
 assert min(gap.values()) > 0 and max(gap.values()) - min(gap.values()) < 0.03
 assert delta[LC] > 1 / R and all(delta[f] < 0 < g1[f] for f in (PBE, PBE0, LCS))
-for fun, xc in ((PBE0, 'PBE0'), (LC, 'HYB_GGA_XC_LC_WPBE'), (LCS, 'HYB_GGA_XC_LC_WPBE')):
+for fun, xc in ((PBE0, 'PBE0'), (LC, LCXC), (LCS, LCXC)):
     mf = dft.UKS(Cl.mol)
     mf.xc, mf.grids = xc, Cl.grid
-    if fun == LCS:
+    if fun[1]:
         mf.omega = fun[2]
     assert abs(mf.energy_tot(dm=Cl.run(fun, 0.0)['dm']) - Cl.run(fun, 0.0)['E']) < 1e-6
@@ -185,5 +203,5 @@
     for rnd in range(2):
         E0, F, _ = dimer.energy_fock(dm, fun)
-        C, scale, keep = [], [], {}
+        C, scale = [], []
         for sp in range(2):
             V = Si @ eigh(Sh @ dm[sp] @ Sh)[1][:, ::-1]
```

The mended program passes:

```
NaCl, UKS/6-31+G*, grid (40,86); dimer R = 60.0 bohr, 1/R = 0.016667 Ha
HYB_GGA_XC_LC_WPBE: energy-potential mismatch 3.4e-06 Ha/bohr^3 at s=1.000
HYB_GGA_XC_LC_WPBE_WHS: energy-potential mismatch 3.9e-13 Ha/bohr^3 at s=0.280
PBE: I=0.1960 EA=0.1357 I-EA=0.0603 Ha
PBE: eps_H(Na)=-0.1128 eps_L(Cl)=-0.2880 Delta=-0.1752 Ha
PBE: C_A=0.0833 C_B=0.1523 C=0.2355 g1=0.2657 Ha
PBE0: I=0.1940 EA=0.1331 I-EA=0.0609 Ha
PBE0: eps_H(Na)=-0.1328 eps_L(Cl)=-0.2345 Delta=-0.1017 Ha
PBE0: C_A=0.0612 C_B=0.1014 C=0.1626 g1=0.1987 Ha
LC(w=0.4): I=0.1911 EA=0.1339 I-EA=0.0572 Ha
LC(w=0.4): eps_H(Na)=-0.1928 eps_L(Cl)=-0.1328 Delta=0.0600 Ha
LC(w=0.4): C_A=-0.0017 C_B=-0.0011 C=-0.0028 g1=0.0525 Ha
LC(w=0.02): I=0.1961 EA=0.1357 I-EA=0.0604 Ha
LC(w=0.02): eps_H(Na)=-0.1240 eps_L(Cl)=-0.2767 Delta=-0.1527 Ha
LC(w=0.02): C_A=0.0720 C_B=0.1410 C=0.2130 g1=0.2439 Ha
R=inf q=0.00: E-E(0), g = PBE0 0.0000, -0.1017; LC(0.4) 0.0000, 0.0600 Ha
R=inf q=0.25: E-E(0), g = PBE0 -0.0151, -0.0191; LC(0.4) 0.0148, 0.0588 Ha
R=inf q=0.50: E-E(0), g = PBE0 -0.0096, 0.0630; LC(0.4) 0.0294, 0.0577 Ha
R=inf q=0.75: E-E(0), g = PBE0 0.0162, 0.1424; LC(0.4) 0.0436, 0.0557 Ha
R=inf q=1.00: E-E(0), g = PBE0 0.0609, 0.1987; LC(0.4) 0.0572, 0.0525 Ha
Janak PBE0 q=0.5: finite diff 0.063005, eps_B-eps_A 0.063006 Ha
Janak LC(w=0.4) q=0.5: finite diff 0.057730, eps_B-eps_A 0.057730 Ha
Na 3s (PBE0,q=0.5): J=0.2305 Ha, JLR/J=0.891 (w=0.4), 0.097 (w=0.02)
Na 3s: <r^2>=17.764 bohr^2, JLR(0.02)=0.022461, series 0.022461 Ha
Na 3s PBE0: J-K=0.1729 k_sl=-0.0486 k_frozen=0.1243 k_relaxed=0.1213 Ha
Na 3s LC(w=0.4): J-K=0.0219 k_sl=-0.0265 k_frozen=-0.0046 k_relaxed=-0.0050 Ha
Cl 3p (PBE0,q=0.5): J=0.4970 Ha, JLR/J=0.649 (w=0.4), 0.045 (w=0.02)
Cl 3p: <r^2>=4.888 bohr^2, JLR(0.02)=0.022538, series 0.022538 Ha
Cl 3p PBE0: J-K=0.3727 k_sl=-0.0546 k_frozen=0.3181 k_relaxed=0.2024 Ha
Cl 3p LC(w=0.4): J-K=0.1714 k_sl=-0.0622 k_frozen=0.1092 k_relaxed=-0.0010 Ha
E_int PBE0 q=0.25 alpha=0.2500: dimer -0.001822, formula -0.001823 Ha
E_int PBE0 q=0.50 alpha=0.2500: dimer -0.005207, formula -0.005208 Ha
E_int LC(w=0.4) q=0.25 alpha=1.0000: dimer -0.004167, formula -0.004167 Ha
E_int LC(w=0.4) q=0.50 alpha=1.0000: dimer -0.008334, formula -0.008333 Ha
E_int LC(w=0.02) q=0.50 alpha=0.9103: dimer -0.007954, formula -0.007960 Ha
PBE0 q*: R=inf 0.308 e; R=60 formula 0.347 e, dimer minimum 0.347 e
PBE0 dimer: Tr(g_AB g_BA)=0.2265, q(1-q)=0.2265
LC(0.4) dimer minimum from q=0.5: q=0.0000 e; g(0,R)=0.0434 Ha
PBE0 spurious lowering at R=inf: -0.0157 Ha = -0.43 eV
Delta at a=0.95: 0.0936 Ha; threshold a_c = 0.607
threshold w_c = 0.208 1/bohr, 1/w_c = 4.82 bohr
LC(0.4): 1/(I-EA)=17.5, 1/Delta=16.7, 1/g1=19.1 bohr
PBE0: 1/(I-EA)=16.4, (2-a)/g1=8.8 bohr
Delta: PBE0 -2.77 eV, LC(0.4) 1.63 eV
verified
```
